Generation current and R₀A of a p-i-n photodiode from one two-state trap

1. What I want to show

Two statements about a silicon p-i-n photodiode in the dark, with midgap traps and equal electron and hole lifetimes τ₀:

(a) under strong reverse bias the current density has magnitude J∞ = q nᵢ W/(2τ₀);
(b) at zero bias the resistance-area product is R₀A = τ₀ V_bi/(q nᵢ W).

Here W is the thickness of the i layer, nᵢ the intrinsic density and V_bi the built-in voltage. The smallest model I can find is one trap with two states, empty and filled, placed with equal probability at any depth in a linear potential. It can be solved in closed form at every bias, so I can see how (a) and (b) emerge as limits.

Conventions: V and J are positive in the forward direction, u = qV/kT, and R₀A = 1/(dJ/dV) at V = 0. Under reverse bias I write r = −u > 0 and quote the magnitude of J. All logarithms are natural.

2. The two-state trap

The trap level lies at the intrinsic level and has no degeneracy factor. Let c be the capture coefficient, the same for electrons and holes, and N_t the trap density, so τ₀ = 1/(c N_t). Detailed balance in equilibrium then fixes both emission rates at c nᵢ.

Two processes fill an empty trap: capture of an electron (rate c n) and emission of a hole (rate c nᵢ). Two processes empty a filled trap: capture of a hole (c p) and emission of an electron (c nᵢ). In steady state the occupation f obeys

(n + nᵢ)(1 − f) = (p + nᵢ) f, so f = (n + nᵢ)/(n + p + 2nᵢ).

The net recombination rate per volume is electron capture minus electron emission:

U = c N_t [n(1 − f) − nᵢ f] = (np − nᵢ²)/[τ₀ (n + p + 2nᵢ)].

This is the Shockley-Read-Hall rate for a midgap level with equal lifetimes.

The factor 2 in statement (a) can be read off here. Without free carriers, n = p = 0, the occupation is f = 1/2. The trap emits an electron, waits on average 1/(c nᵢ), emits a hole, and waits 1/(c nᵢ) again. One pair thus takes a time 2/(c nᵢ), and N_t traps per volume generate pairs at the rate nᵢ/(2τ₀).

3. Placing the trap in the diode

The p and n layers have the same doping density N. I impose a linear potential across the i layer and take the whole potential drop to lie there. The quasi-Fermi levels are flat across the i layer and separated by qV. Carriers follow Boltzmann statistics. With φ the scaled potential measured from the middle of the layer,

n = nᵢ exp(u/2 + φ), p = nᵢ exp(u/2 − φ).

At zero bias φ runs from −λ to +λ, where λ = ln(N/nᵢ), because n must reach N at one end and p must reach N at the other. Hence

V_bi = 2λ kT/q.

Inserting the densities into U gives

U = (nᵢ/2τ₀) (eᵘ − 1)/[1 + exp(u/2) cosh φ].

The current density supplied by the i layer is q times the integral of U over its thickness, since in steady state each recombining pair takes one electron from the n side and one hole from the p side.

4. Zero bias: the integral is a difference of two occupations

In equilibrium the occupation found above reduces to f = 1/(1 + e^(−φ)). Its slope is

df/dφ = f(1 − f) = 1/[2(1 + cosh φ)].

Expanding U to first order in u gives

U = (nᵢ u/τ₀) f(1 − f) = (nᵢ u/τ₀) df/dφ.

So the small-signal recombination at a given depth is proportional to the slope of the trap occupation there. The change of the potential with bias does not enter at this order, because it multiplies a rate that vanishes at u = 0.

In a linear potential dx = W dφ/(2λ). The integral over the layer is therefore the occupation at the n end minus that at the p end:

F = f(λ) − f(−λ) = tanh(λ/2) = (N − nᵢ)/(N + nᵢ).

With q/kT from u = qV/kT, and 2λ = qV_bi/kT,

dJ/dV = (q/kT) q nᵢ W F/(2λ τ₀) = q nᵢ W F/(τ₀ V_bi),

R₀A = τ₀ V_bi/(q nᵢ W F).

Statement (b) is the limit F → 1, that is N ≫ nᵢ: the trap is then empty at one end and filled at the other. In this model the finite-doping correction is the single factor (N + nᵢ)/(N − nᵢ).

The contributing zone is narrow. The part with |φ| < 2 supplies a fraction tanh(1)/F of the conductance and occupies a fraction 2/λ of the thickness.

5. Reverse bias: the whole curve

With reverse bias r the total scaled drop is 2λ + r, and φ runs from −(λ + r/2) to λ + r/2. I set b = exp(−r/2) and s = √(1 − b²) = √(1 − e^(−r)). The integral I need has the primitive

∫ dφ/(1 + b cosh φ) = (1/s) ln[(b e^φ + 1 − s)/(b e^φ + 1 + s)].

At the upper end b e^φ equals m = N/nᵢ, and at the lower end it equals b²/m. Using b² = (1 − s)(1 + s), the difference between the two ends becomes

(1/s) { r + 2 ln[(1 + s)(m + 1 − s)/(m + 1 + s)] }.

Multiplying by (1 − e^(−r)) = s² and dividing by the total drop gives

|J|/J∞ = s { r + 2 ln[(1 + s)(m + 1 − s)/(m + 1 + s)] }/(r + 2λ), with J∞ = q nᵢ W/(2τ₀).

Two limits serve as checks.

Small r: here s ≈ √r, and the braces become 2sF. So |J|/J∞ → rF/λ, which reproduces the resistance of section 4.

Large r: here s → 1, and for m ≫ 1

|J|/J∞ → (r + 2 ln 2)/(r + 2λ).

This tends to 1 for r → ∞, which is statement (a). The approach is algebraic in the bias, not exponential. The reason is visible in the densities: near each end of the layer a potential drop of about V_bi/2 belongs to a zone where one carrier density still exceeds nᵢ. Generation is suppressed there. The zone shrinks in thickness only because the field grows. "Strong reverse bias" therefore means |V| ≫ V_bi in this model, rather than |V| ≫ kT/q.

Setting the last ratio to 9/10 gives the bias at which nine tenths of J∞ is reached:

|V| = 9 V_bi − 20 ln 2 · kT/q.

The two general statements also combine into J∞ R₀A = V_bi/2. The zero-bias tangent, continued into reverse bias, would thus meet the saturated current at |V| = V_bi/2 when F = 1.

6. Numbers at T₀ = 300 K

Inputs for silicon: the lifetime is τ₀ = 10⁻⁵ s, and the gap is E_g = 1.12 eV (compiled value at this temperature, Wing 2021). The remaining parameters are assumed and define a model diode:

effective density of states N_b = 2 × 10¹⁹ cm⁻³ at T₀, the same for both bands;
doping N = 10¹⁶ cm⁻³ on each side;
i-layer thickness W = 1000 nm.

Equal densities of states put the intrinsic level at midgap. Then

nᵢ = N_b exp(−E_g/2kT₀) = 7.82 × 10⁹ cm⁻³,
λ = ln(N/nᵢ) = 14.1,
V_bi = 2λ kT₀/q = 0.727 V.

The general statements give

J∞ = 6.27 × 10⁻⁹ A/cm²,
R₀A = 5.80 × 10⁷ Ω cm².

The finite-doping factor of the trap model differs from one by 1/F − 1 = 1.56 × 10⁻⁶, so the zero-bias statement is reproduced to that relative accuracy.

The central zone |φ| < 2 is 142 nm thick and carries a fraction 0.762 of the zero-bias conductance.

For reverse bias I compare the model curve with the saturated value:

|V| = 0.1 V: |J|/J∞ = 0.162
|V| = 1 V: |J|/J∞ = 0.600
|V| = 10 V: |J|/J∞ = 0.936

Nine tenths of J∞ is reached at |V| = 6.18 V. The saturated formula overestimates the model current at each of the three listed biases, most strongly at the smallest one.

7. Adding the diffusion current

The same trap also acts in the neutral p and n layers. There the majority density is N ≫ nᵢ, and for a small excess Δ of minority carriers the rate of section 2 becomes U = Δ/τ₀. So the minority lifetime is τ₀ as well.

I take the neutral layers to be much thicker than the diffusion length L = √(Dτ₀), with an assumed minority diffusion coefficient D = 10 cm²/s on both sides. At the edge of each layer the excess is (nᵢ²/N)(eᵘ − 1). The steady-state equation D Δ″ = Δ/τ₀ makes it decay as exp(−x/L). Its integral is L times the edge value, so the recombination in both layers together adds the current

J_diff = J_s (eᵘ − 1), J_s = 2q nᵢ² L/(N τ₀).

The corresponding resistance-area product is

R_diff = kT/(q J_s) = kT N τ₀/(2q² nᵢ² L).

The two currents add, so the two conductances add. I call the i-layer result of section 4 R_gen. At T₀ the model gives

L = 1.00 × 10⁵ nm,
R_gen = 5.80 × 10⁷ Ω cm²,
R_diff = 1.32 × 10¹⁰ Ω cm².

R_gen is the smaller of the two, so the traps in the i layer set the total zero-bias resistance of this diode at T₀.

8. Temperature dependence

I now assume that E_g, τ₀, D, N and W do not change with temperature, and that both densities of states vary as T^(3/2):

nᵢ(T) = N_b (T/T₀)^(3/2) exp(−E_g/2kT).

The explicit factors are 1/nᵢ in R_gen and 1/nᵢ² in R_diff. Their Boltzmann factors carry the activation energies E_g/2 and E_g. The local slope of an Arrhenius plot, E = d ln R/d(1/kT), also contains the prefactors. With V_bi = 2λ kT/q,

E_gen = (E_g/2 + 3kT/2)(1 + 1/λ − 1/sinh λ) − kT,
E_diff = E_g + 2kT.

At T₀ these are E_gen = 0.616 eV and E_diff = 1.17 eV, against E_g/2 = 0.560 eV and E_g = 1.12 eV. The term 1/λ comes from the built-in voltage, which falls as nᵢ rises. It makes R_gen drop faster with temperature than 1/nᵢ alone.

9. The crossover temperature

Equating R_gen and R_diff removes τ₀ and kT from the prefactors and leaves a condition on λ:

λ e^(−λ) coth(λ/2) = W/(4L).

The left side has the logarithmic derivative 1/λ − 1 − 1/sinh λ. This is negative for λ ≥ 1, since 1/λ ≤ 1 there. For 0 < λ < 1, comparing power series gives sinh λ < λ/(1 − λ), hence 1/sinh λ > 1/λ − 1, and the derivative is again negative. The left side thus falls steadily from 2 to 0, and there is one solution λ* if W < 8L. Since nᵢ(T) rises with temperature, it corresponds to one crossover temperature T*.

From λ* I get nᵢ* = N exp(−λ*). The relation nᵢ(T) can be inverted with the principal branch W₀ of the Lambert function, defined by W₀(y) exp(W₀(y)) = y. With a = E_g/(3kT₀),

T* = a T₀/W₀[a (N_b/nᵢ*)^(2/3)].

For the model diode:

W/(4L) = 0.00250
λ* = 8.08
nᵢ* = 3.09 × 10¹² cm⁻³
T* = 403 K

At T* both resistance-area products equal 1.13 × 10⁵ Ω cm². The ratio nᵢ*/N = 3.09 × 10⁻⁴ is below one thousandth, as the premise N ≫ nᵢ of the diffusion term requires.

I can also test the bare scaling argument. It keeps all prefactors at their T₀ values and lets R_gen vary as 1/nᵢ and R_diff as 1/nᵢ². The crossover density would then be nᵢ(T₀) R_diff(T₀)/R_gen(T₀) = 1.78 × 10¹² cm⁻³, and the same inversion gives 391 K. This lies below T*. The shift comes from λ: as it decreases on heating, the i-layer conductance gains an extra factor over the bare law, and diffusion catches up later.

10. Comparison with the general statement

Reverse current. General: q nᵢ W/(2τ₀). Model: the same value as |V|/V_bi → ∞, approached as (r + 2 ln 2)/(r + 2λ) for large r and N ≫ nᵢ.

Zero-bias resistance. General: τ₀ V_bi/(q nᵢ W). Model: the same expression times (N + nᵢ)/(N − nᵢ).

Temperature. General: 1/nᵢ against 1/nᵢ², with activation energies E_g/2 and E_g. Model: the same explicit factors, with slopes shifted by the prefactors, and one crossover for W < 8L.

Both numerical factors come from the two states of the trap. The 2 in the reverse current counts the two emission steps per pair. The unit coefficient in R₀A is the total change of occupation, from empty to filled, across the layer.